# Saddle-point transmission and the condition for clear conductance plateaus: a program that tests the result

```python
# Result under test: a quadratic saddle with axial barrier frequency wx and
# transverse frequency wt transmits each mode with T = 1/(1+exp(-2 pi eps)),
# eps = (energy above the mode threshold)/(hbar wx).  With r = wt/wx, the slope
# of conductance at mid-plateau over the local mean slope is A(r), which obeys
# A(r) + A(1/r) = 1 and decreases, so A < 1/2 exactly when wt > wx.  This holds
# for an unbounded ladder of modes at zero temperature and vanishing bias; in a
# real planar neck the first plateau has A slightly below 1/2 already at r = 1.
# Round filament: thresholds j*hbar*wt above the saddle, degeneracy j = 1,2,3...
# Example units: eV, nm, K.  G0 = 2 e^2/h.
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

PI = math.pi


def saddle_T(eps):
    return 1 / (1 + np.exp(-2 * PI * eps))


def slope_from_modes(r, offset=0.5):
    """Relative slope from the differentiated mode sum (complex step).
    offset 0.5: mid-plateau; offset 0: centre of a riser."""
    m = int(25 / r) + 2
    d = r * (np.arange(-m, m + 1) + offset)
    h = 1e-20
    return r * np.sum(saddle_T(d + 1j * h).imag) / h


def x_over_sinh(x):
    return 2 * x * np.exp(-x) / (1 - np.exp(-2 * x))


def slope_series(r, sign=-1, kT=0.0, bias=0.0):
    """Harmonic series; kT and bias energy in units of hbar*wt."""
    k = np.arange(1, 201)
    c = x_over_sinh(PI * k / r) * np.sinc(k * bias)
    if kT > 0:
        c = c * x_over_sinh(2 * PI**2 * k * kT)
    return 1 + 2 * np.sum(np.where(k % 2 == 1, sign, 1) * c)


def split_waves(chi, dchi, k, g):
    """Right- and left-moving parts; g = k'/(2k)."""
    q = (dchi + g * chi) / (1j * k)
    return (chi + q) / 2, (chi - q) / 2


def transmission(ksq, X):
    """Integrate chi'' = -ksq chi from an outgoing wave at X back to -X."""
    h = 1e-4

    def k_and_g(x):
        v = ksq(x)
        return math.sqrt(v), (ksq(x + h) - ksq(x - h)) / (2 * h) / (4 * v)

    kR, gR = k_and_g(X)
    kL, gL = k_and_g(-X)
    s = solve_ivp(lambda x, y: np.array([y[1], -ksq(x) * y[0]]), (X, -X),
                  np.array([1 + 0j, 1j * kR - gR]), method="DOP853",
                  rtol=1e-11, atol=1e-12)
    a, _ = split_waves(s.y[0, -1], s.y[1, -1], kL, gL)
    return kR / (kL * abs(a)**2)


# ---- integral solution: differential equation and fluxes ----
mp.mp.dps = 22


def integral_wave(xi, eps):
    c = mp.expjpi(mp.mpf(1) / 4)          # rotated contour u = c w^2
    pre = 2 * c**(mp.mpf(1) / 2 - 1j * eps)

    def f(w):
        if w == 0:
            return mp.mpf(0)
        s = w * w
        return pre * mp.exp(-2j * eps * mp.log(w) - s * s / 4 - 1j * c * s * xi)
    return mp.expj(xi * xi / 2) * mp.quad(f, [0, 1, 2, 3, 4, 5, 5.5])


for eps in (0.3, -0.4):
    x0, h = mp.mpf("0.7"), mp.mpf("1e-4")
    lo, mid, hi = [integral_wave(x0 + s * h, eps) for s in (-1, 0, 1)]
    residual = (hi - 2 * mid + lo) / h**2 + (x0**2 + 2 * eps) * mid
    assert abs(residual) < 1e-5 * abs(mid)
    x0 = mp.mpf(6)
    lo, mid, hi = [integral_wave(x0 + s * h, eps) for s in (-1, 0, 1)]
    k = mp.sqrt(x0**2 + 2 * eps)
    back, incoming = split_waves(mid, (hi - lo) / (2 * h), k, x0 / (2 * k * k))
    # remaining error is the next asymptotic order, about 1/xi^4
    assert abs(k * abs(incoming)**2 / (2 * PI) - 1) < 3e-3
    assert abs(k * abs(back)**2 / (2 * PI) - (1 - saddle_T(eps))) < 3e-3
    x0 = mp.mpf(-12)
    out = mp.sqrt(x0**2 + 2 * eps) * abs(integral_wave(x0, eps))**2
    assert abs(out / (2 * PI) - saddle_T(eps)) < 1e-3

# ---- transmission by direct integration of the wave equation ----
print("eps, T integrated, T formula (no unit)")
for eps in (-0.5, 0.0, 0.25, 0.5):
    t_num = transmission(lambda x: x * x + 2 * eps, 14.0)
    assert abs(t_num - saddle_T(eps)) < 5e-5
    print(f"  {eps:5.2f}  {t_num:.5f}  {saddle_T(eps):.5f}")

# ---- slope law: series, duality, monotonicity, place of the minimum ----
r_grid = np.linspace(0.3, 4.0, 75)
A_grid = np.array([slope_from_modes(r) for r in r_grid])
assert np.all(np.diff(A_grid) < 0)
for r in (0.4, 0.7, 1.0, 1.6, 2.5):
    A = slope_from_modes(r)
    k = np.arange(1, 101)
    second = 2 * np.sum((-1.0)**(k - 1) * x_over_sinh(PI * k * r))
    assert abs(A - slope_series(r)) < 1e-10
    assert abs(A - second) < 1e-10
    assert abs(A + slope_from_modes(1 / r) - 1) < 1e-10
    assert abs(slope_from_modes(r, 0.0) - slope_series(r, 1)) < 1e-10
    offs = np.linspace(0, 1, 41)
    prof = [slope_from_modes(r, o) for o in offs]
    assert abs(offs[int(np.argmin(prof))] - 0.5) < 1e-9
assert abs(slope_from_modes(1.0) - 0.5) < 1e-10
assert abs(4 * PI * 3 * math.exp(-3 * PI) / slope_from_modes(3.0) - 1) < 1e-3
print("r = wt/wx, mid-plateau slope A, riser slope (both / mean)")
for r in (0.5, 1.0, 1.5, 2.0, 3.0):
    print(f"  {r:3.1f}  {slope_from_modes(r):.4f}  {slope_from_modes(r, 0.0):.4f}")
for goal in (0.1, 0.01):
    root = brentq(lambda r: slope_from_modes(r) - goal, 1, 5)
    print(f"r needed for A = {goal}: {root:.3f}")


def real_slope(r, N, round_neck):
    """Mid-plateau slope with only the modes that exist, over local mean."""
    j = np.arange(1, int(20 / r) + N + 2)
    weight = j if round_neck else np.ones(len(j))
    mean = N + 0.5 if round_neck else 1.0
    z = r * (N + 0.5 - j) + 1e-20j
    return r * np.sum(weight * saddle_T(z).imag) / 1e-20 / mean


A_planar, A_round = real_slope(1.0, 1, False), real_slope(1.0, 1, True)
assert abs(A_planar - 0.5) < 1e-3 and abs(A_round - 0.5) < 1e-5
print(f"A at r=1, first plateau, planar: {A_planar:.5f}")
print(f"A at r=1, first plateau, round: {A_round:.7f}")

# ---- worked example: round filament ----
h2m = sc.hbar**2 / sc.m_e / sc.e * 1e18        # hbar^2/m in eV nm^2
R, U_wall, U_ax, L, L_short = 1.0, 2.0, 1.0, 2.0, 0.5
temp, volt = 300.0, 0.1
kT = sc.k * temp / sc.e
G0 = 2 * sc.e**2 / sc.h * 1e6                 # microsiemens


def quantum(U, length, mass=1.0):
    """hbar*omega in eV when the parabola reaches U at this length."""
    return math.sqrt(2 * h2m / mass * U) / length


hwt, hwx, hwx_s = quantum(U_wall, R), quantum(U_ax, L), quantum(U_ax, L_short)
r_long, r_short = hwt / hwx, hwt / hwx_s
assert abs(r_long - L / R * math.sqrt(U_wall / U_ax)) < 1e-12
print(f"neck radius {R} nm, wall rise {U_wall} eV, axial drop {U_ax} eV")
print(f"half-lengths: long {L} nm, short {L_short} nm")
print(f"temperature {temp:.0f} K, read voltage {volt} V")
print(f"transverse quantum: {hwt:.4f} eV")
print(f"axial quantum, long: {hwx:.4f} eV; short: {hwx_s:.4f} eV")
print(f"G0 = {G0:.3f} uS")


def conductance(N, r):
    j = np.arange(1, int(20 / r) + N + 2)
    return np.sum(j * saddle_T(r * (N + 0.5 - j)))


for name, r in (("long", r_long), ("short", r_short)):
    print(f"{name}: r = {r:.3f}, A = {slope_from_modes(r):.4f}")
    g1, g2 = conductance(1, r), conductance(2, r)
    print(f"  G at mid-plateau 1, 2: {g1:.4f}, {g2:.4f} G0")
G_first = conductance(1, r_long) * G0
print(f"long, first plateau: {G_first:.2f} uS")

# ---- transverse levels by diagonalization; wall of finite height ----


def levels(n, clipped):
    x = np.linspace(-2.4, 2.4, n)
    dx = x[1] - x[0]
    i = np.arange(n)
    D = i[:, None] - i[None, :]
    safe = np.where(D == 0, 1, D)
    K = np.where(D == 0, PI**2 / 3, 2.0 * (-1.0)**np.abs(D) / safe**2)
    K = K * h2m / (2 * dx * dx)
    V = U_wall * (x[:, None]**2 + x[None, :]**2) / R**2
    if clipped:
        V = np.minimum(V, U_wall)
    H = np.kron(K, np.eye(n)) + np.kron(np.eye(n), K) + np.diag(V.ravel())
    return eigh(H, eigvals_only=True, subset_by_index=[0, 5])


assert np.allclose(levels(37, False) / hwt, [1, 2, 2, 3, 3, 3], atol=1e-4)
clip_a, clip_b = levels(33, True), levels(41, True)
mesh_shift = np.max(np.abs(clip_a[:3] - clip_b[:3]))
assert mesh_shift < 0.02
gap_clip = clip_b[1] - clip_b[0]
print(f"finite wall: levels 1, 2 at {clip_b[0]:.3f}, {clip_b[1]:.3f} eV")
print(f"  mesh shift {mesh_shift:.4f} eV; gap/axial quantum {gap_clip/hwx:.2f}")

# ---- temperature and bias: full Landauer integral against the series ----
E = np.arange(-1.0, 4.0, 0.0005)
T_total = sum(j * expit(2 * PI * (E - j * hwt) / hwx) for j in range(1, 13))


def landauer(EF, V):
    window = expit((EF + V / 2 - E) / kT) - expit((EF - V / 2 - E) / kT)
    return np.sum(T_total * window) * (E[1] - E[0]) / V


d = 0.001
for V in (0.001, volt):
    num = (landauer(1.5 * hwt + d, V) - landauer(1.5 * hwt - d, V)) / (2 * d)
    num *= hwt / 1.5
    ser = slope_series(r_long, kT=kT / hwt, bias=V / hwt)
    assert abs(num - ser) < 3e-4
    assert ser > slope_from_modes(r_long)
    print(f"long, A at {temp:.0f} K and {V} V: {num:.4f}")
G_warm = landauer(1.5 * hwt, volt)
print(f"long, G at {temp:.0f} K and {volt} V: {G_warm:.4f} G0")
print(f"thermal limit 2 pi kT: {2*PI*kT:.4f} eV")
print(f"T where kT = axial quantum/2pi: {hwx*sc.e/(2*PI*sc.k):.0f} K")

# ---- shape of the neck: wave equation solved for other barriers ----


def shape_slope(potential, X):
    """Mid-plateau-1 slope over mean; potential(j, x) is zero at the top."""
    total, de = 0.0, 0.004
    for j in (1, 2, 3):
        t = []
        for s in (-1, 1):
            e = (1.5 - j) * hwt + s * de
            t.append(transmission(
                lambda x: 2 * (e - potential(j, x)) / h2m, X))
        total += j * (t[1] - t[0]) / (2 * de)
    return total * hwt / 1.5


def parabola(j, x):
    return -U_ax * (x / L)**2


def finite_barrier(j, x):
    return -U_ax * math.tanh(x / L)**2


def widening(j, x):                            # radius R(1 + x^2/L^2)
    s2 = (x / L)**2
    return -U_ax * s2 - j * hwt * s2 / (1 + s2)


A_par = shape_slope(parabola, 5 * L)
# finite energy step costs about 0.3 percent, integration error adds a little
assert abs(A_par / slope_from_modes(r_long) - 1) < 0.02
print(f"A, parabola integrated: {A_par:.4f}")
print(f"A, smooth barrier of finite height: {shape_slope(finite_barrier, 8*L):.4f}")
print(f"A, neck that doubles its radius at L: {shape_slope(widening, 5*L):.4f}")
for j in (1, 2):
    s = 1e-3
    curv = -(widening(j, s) + widening(j, -s) - 2 * widening(j, 0.0)) / s**2
    hw_eff = math.sqrt(h2m * curv)
    assert abs(hw_eff / (hwx * math.sqrt(1 + j * hwt / U_ax)) - 1) < 1e-4
    print(f"  widening: effective r of mode group {j}: {hwt/hw_eff:.3f}")

# ---- mass anisotropy, tilt by the read voltage, load ----
r_mass = hwt / quantum(U_ax, L, 0.5)
print(f"r if the axial mass is halved: {r_mass:.3f}")
xs = np.linspace(-0.5, 0.5, 200001)
top = np.max(-U_ax * (xs / L)**2 + volt / 2 * xs / L)
assert abs(top - (volt / 2)**2 / (4 * U_ax)) < 1e-9
print(f"shift of barrier top by tilt: {top*1e3:.3f} meV")
print(f"mean field over the neck: {volt/(2*L)*10:.3f} MV/cm")
current = G_warm * G0 * volt
print(f"read current {current:.2f} uA, power {current*volt:.3f} uW")

print("no test failed")
```

It prints:

```
eps, T integrated, T formula (no unit)
  -0.50  0.04142  0.04142
   0.00  0.50001  0.50000
   0.25  0.82790  0.82790
   0.50  0.95857  0.95858
r = wt/wx, mid-plateau slope A, riser slope (both / mean)
  0.5  0.9532  1.0471
  1.0  0.5000  1.5942
  1.5  0.1663  2.3577
  2.0  0.0468  3.1417
  3.0  0.0030  4.7124
r needed for A = 0.1: 1.706
r needed for A = 0.01: 2.572
A at r=1, first plateau, planar: 0.49949
A at r=1, first plateau, round: 0.5000006
neck radius 1.0 nm, wall rise 2.0 eV, axial drop 1.0 eV
half-lengths: long 2.0 nm, short 0.5 nm
temperature 300 K, read voltage 0.1 V
transverse quantum: 0.5521 eV
axial quantum, long: 0.1952 eV; short: 0.7808 eV
G0 = 77.481 uS
long: r = 2.828, A = 0.0049
  G at mid-plateau 1, 2: 1.0001, 3.0001 G0
short: r = 0.707, A = 0.7958
  G at mid-plateau 1, 2: 1.1017, 3.1017 G0
long, first plateau: 77.49 uS
finite wall: levels 1, 2 at 0.552, 1.102 eV
  mesh shift 0.0001 eV; gap/axial quantum 2.82
long, A at 300 K and 0.001 V: 0.0193
long, A at 300 K and 0.1 V: 0.0271
long, G at 300 K and 0.1 V: 1.0008 G0
thermal limit 2 pi kT: 0.1624 eV
T where kT = axial quantum/2pi: 361 K
A, parabola integrated: 0.0049
A, smooth barrier of finite height: 0.0044
A, neck that doubles its radius at L: 0.0412
  widening: effective r of mode group 1: 2.270
  widening: effective r of mode group 2: 1.950
r if the axial mass is halved: 2.000
shift of barrier top by tilt: 0.625 meV
mean field over the neck: 0.250 MV/cm
read current 7.75 uA, power 0.775 uW
no test failed
```
